# Why a One-Relaxation-Time Band Shows No Magnetoresistance in a Hall Bar

Q: I have a Hall bar made from the channel of an AlGaN/GaN transistor. The simplest model of the channel has a conductivity $\sigma_{xx}$ that falls steeply with magnetic field. I drive a current along the bar, so I expect its resistance to rise. Should it?

A: In that model, no, if the bar is long and you measure with voltage probes far from the current contacts. The quantity $\sigma_{xx}$ answers a different question from the one your bar asks. It gives the current along $x$ when the transverse electric field is zero. Your bar makes the transverse current zero, and a transverse field builds up to enforce that.

The assumptions are these. The electrons form a uniform two-dimensional sheet with one band, $\varepsilon=p^2/2m$. The field $\mathbf B$ points along $z$, perpendicular to the sheet. Electrons carry charge $-e$. Collisions restore equilibrium with one time $\tau$, which depends neither on energy nor on $B$. The response is linear in $\mathbf E$, and Landau quantization is ignored.

Q: Start from the electrons, then. They have a wide spread of thermal velocities. How can one drift velocity describe them all?

A: That has to be derived. In a steady, uniform state the Boltzmann equation for the distribution $f(\mathbf p)$ is

$$-e(\mathbf E+\mathbf v\times\mathbf B)\cdot\nabla_{p}f=-\frac{f-f_0}{\tau},$$

where $f_0(\varepsilon)$ is the Fermi function and $\mathbf v=\mathbf p/m$. Write $f=f_0+\delta f$ and keep terms linear in $\mathbf E$. Since $\nabla_p f_0=f_0'\mathbf v$, the magnetic force does nothing to $f_0$: $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. What remains is

$$e(-f_0')\,\mathbf E\cdot\mathbf v-e(\mathbf v\times\mathbf B)\cdot\nabla_p\delta f=-\frac{\delta f}{\tau}.$$

Try $\delta f=(-f_0')\,\mathbf p\cdot\mathbf u(\varepsilon)$, with an unknown velocity $\mathbf u$ for each energy shell. The gradient has two parts. One comes from differentiating functions of $\varepsilon$; it points along $\mathbf v$ and drops out, because the magnetic force does no work. The other is $(-f_0')\mathbf u$. Using $(\mathbf v\times\mathbf B)\cdot\mathbf u=-\mathbf v\cdot(\mathbf u\times\mathbf B)$ and dividing by $-f_0'$,

$$e\,\mathbf v\cdot\mathbf E+e\,\mathbf v\cdot(\mathbf u\times\mathbf B)=-\frac{m\,\mathbf v\cdot\mathbf u}{\tau}.$$

This must hold for every direction of $\mathbf v$, so

$$\frac{m\mathbf u}{\tau}=-e(\mathbf E+\mathbf u\times\mathbf B).\tag{1}$$

Nothing in (1) depends on energy if $\tau$ does not. Every shell then has the same $\mathbf u$, and to first order $f$ is the equilibrium distribution shifted rigidly by $m\mathbf u$.

Q: And the current?

A: Let $D=m/\pi\hbar^2$ be the density of states, spin included. Averaging over directions in two dimensions gives $\overline{v_iv_j}=\delta_{ij}v^2/2=\delta_{ij}\varepsilon/m$. With $\mathbf p=m\mathbf v$,

$$\mathbf j=-eD\int_0^\infty d\varepsilon\,(-f_0')\,m\,\overline{\mathbf v(\mathbf v\cdot\mathbf u)}=-eD\int_0^\infty d\varepsilon\,\varepsilon(-f_0')\,\mathbf u(\varepsilon).$$

Integration by parts gives $D\int\varepsilon(-f_0')d\varepsilon=D\int f_0\,d\varepsilon=n$, the sheet density. Hence

$$\mathbf j=-ne\langle\mathbf u\rangle,\qquad \langle A\rangle=\frac{D}{n}\int_0^\infty d\varepsilon\,\varepsilon(-f_0')A(\varepsilon).\tag{2}$$

For constant $\tau$ we have $\mathbf u=-\mathbf j/(ne)$. Put this into (1):

$$-\frac{m\,\mathbf j}{ne\tau}=-e\mathbf E+\frac{\mathbf j\times\mathbf B}{n}
\quad\Longrightarrow\quad
\mathbf E=\rho_0\,\mathbf j+\frac{\mathbf j\times\mathbf B}{ne},\qquad \rho_0=\frac{m}{ne^2\tau}.\tag{3}$$

The magnetic term is perpendicular to the current. It adds a transverse field but nothing along $\mathbf j$. So the resistivity along the current is $\rho_{xx}=\rho_0$ at every $B$, within these assumptions.

Q: Then where does the falling $\sigma_{xx}$ come from?

A: From inverting the relation. Define the mobility $\mu=e\tau/m$, the zero-field conductivity $\sigma_0=ne\mu=1/\rho_0$, and $b=\mu B$. Since $B/(ne)=\rho_0 b$ and $\mathbf j\times\mathbf B=(j_yB,-j_xB)$, equation (3) reads

$$E_x=\rho_0(j_x+b\,j_y),\qquad E_y=\rho_0(-b\,j_x+j_y).$$

To eliminate $j_y$, form $E_x-bE_y=\rho_0(1+b^2)j_x$. To eliminate $j_x$, form $bE_x+E_y=\rho_0(1+b^2)j_y$. Therefore

$$j_x=\frac{\sigma_0}{1+b^2}(E_x-bE_y),\qquad j_y=\frac{\sigma_0}{1+b^2}(bE_x+E_y).\tag{4}$$

The coefficients give

$$\sigma_{xx}=\frac{\sigma_0}{1+b^2},\qquad \sigma_{xy}=-\frac{\sigma_0 b}{1+b^2}.$$

Now impose the condition of your bar, $j_y=0$. The second equation in (4) requires $E_y=-bE_x$. The first then has two parts:

$$j_x=\underbrace{\frac{\sigma_0}{1+b^2}E_x}_{\text{direct}}+\underbrace{\frac{\sigma_0b^2}{1+b^2}E_x}_{\text{from the Hall field}}=\sigma_0E_x.$$

The direct part falls, and the Hall field drives a current along the bar that replaces what was lost.

Q: Can I see that with numbers for my channel?

A: Take $n=1\times10^{13}$ cm⁻², $\mu=2000$ cm²/Vs and $m=0.2\,m_0$ at 300 K. These are rough typical values. They give $\tau=0.227$ ps, $\sigma_0=3.204$ mS and $\rho_0=312.1$ ohm/sq. At 10 T, $b=0.2\times10=2$, with the mobility in m²/Vs.

The direct share of the current is $1/(1+4)=0.2$ and the Hall-field share is $4/(1+4)=0.8$. They add to 1. The conductivity has dropped to $3.204/5=0.641$ mS, whose reciprocal is 1560 ohm/sq, yet the bar still has 312.1 ohm/sq.

This can be checked without equation (1). I integrated the curved electron orbits numerically, weighted each past velocity by $e^{-t/\tau}$, and summed over the Fermi distribution. At 0, 2.5, 5 and 10 T this gave $\sigma_{xx}=3.204$, 2.563, 1.602 and 0.641 mS. Inverting the whole tensor gave 312.1 ohm/sq each time.

In a bar 100 µm wide, a current of 100 µA needs a field of 3.12 V/cm along $x$. Probes 250 µm apart read 78.0 mV at each of these fields. Across the bar the Hall voltage grows with $B$. At 10 T its size is $624.2\ \text{ohm}\times100$ µA $=62.4$ mV.

Q: I have a picture in which the Hall force cancels the magnetic force, so the electrons travel straight. Is that the reason?

A: It is right for the drift but not for each electron. The magnetic force on an electron is $-e\,\mathbf v\times\mathbf B$, with its full velocity, which is mostly thermal. The Hall force $-eE_y$ is the same for all. It can't cancel forces that differ from electron to electron, so the paths between collisions still curve. What it cancels is the magnetic force on the common shift $\mathbf u$.

Energy gives another view. Take the scalar product of (3) with $\mathbf j$. The magnetic term vanishes, so the heat per unit area is

$$\mathbf E\cdot\mathbf j=\rho_0\,|\mathbf j|^2 .$$

In the long bar $|\mathbf j|=j_x$, and the heat at a given current does not depend on $B$. If instead $E_y=0$, equation (4) gives $j_y=b\,j_x$. The total current is then larger, $|\mathbf j|^2=(1+b^2)j_x^2$, and so is the heat. The excess of $1/\sigma_{xx}=\rho_0(1+b^2)$ over $\rho_0$ is the cost of a transverse current which the bar forbids.

Q: Could I build a sample that does measure $1/\sigma_{xx}$?

A: Yes, a Corbino disk: a ring of channel between an inner and an outer contact. With uniform material, symmetry makes the electric field radial, while current is free to circulate. The ratio of its resistances is $R(B)/R(0)=1+b^2$, which is 5 for your channel at 10 T. The material is the same as in the bar; the boundary condition has changed.

Q: What happens at very high field? There $\sigma_{xx}$ goes to zero. Surely something must give.

A: For $b\gg1$ in this classical model,

$$\sigma_{xx}\simeq\frac{\sigma_0}{b^2}=\frac{nm}{B^2\tau},\qquad \sigma_{xy}\simeq-\frac{\sigma_0}{b}=-\frac{ne}{B}.$$

The electrons drift almost perpendicular to $\mathbf E$, and collisions are what lets them move along it. That is why $\sigma_{xx}$ is now proportional to $1/\tau$. Inverting an isotropic tensor gives $\rho_{xx}=\sigma_{xx}/(\sigma_{xx}^2+\sigma_{xy}^2)$, so here

$$\rho_{xx}\simeq\frac{\sigma_{xx}}{\sigma_{xy}^2}=\frac{nm}{B^2\tau}\,\frac{B^2}{n^2e^2}=\frac{m}{ne^2\tau}=\rho_0 .$$

A small $\sigma_{xx}$ therefore does not mean a large $\rho_{xx}$. In this limit the two are proportional at fixed $B$ and $n$. Before the limit is taken very far, Landau quantization ends the classical description.

Q: You keep insisting on a single $\tau$. What goes wrong if it depends on energy?

A: Equation (1) still holds for each shell, but the shells no longer share one $\mathbf u$. Combine components into complex numbers: $U=u_x+iu_y$ and $\mathcal E=E_x+iE_y$. Since $\mathbf u\times\mathbf B=(u_yB,-u_xB)$, it becomes $-iBU$. With $\omega_c=eB/m$, equation (1) gives

$$\frac{mU}{\tau}=-e(\mathcal E-iBU)\quad\Longrightarrow\quad U=-\frac em\,z\,\mathcal E,\qquad z=\frac{\tau}{1-i\omega_c\tau}.\tag{5}$$

By (2), the complex current is $J=(ne^2/m)\langle z\rangle\mathcal E$. In the bar $J=j_x$ is real, and $E_x$ is the real part of $\mathcal E$, so

$$\rho_{xx}(B)=\frac{m}{ne^2}\,\mathrm{Re}\frac1{\langle z\rangle}=\frac{m}{ne^2}\,\frac{\mathrm{Re}\langle z\rangle}{|\langle z\rangle|^2}.\tag{6}$$

At $B=0$ this is $m/(ne^2\langle\tau\rangle)$. To compare the two, note that $\mathrm{Re}\,z=\tau/(1+\omega_c^2\tau^2)$ and $|z|^2=\tau^2/(1+\omega_c^2\tau^2)=\tau\,\mathrm{Re}\,z$. The triangle inequality and then the Cauchy–Schwarz inequality give

$$|\langle z\rangle|^2\le\langle|z|\rangle^2=\big\langle\sqrt{\tau}\,\sqrt{\mathrm{Re}\,z}\,\big\rangle^2\le\langle\tau\rangle\langle\mathrm{Re}\,z\rangle .$$

Inserting this into (6) yields $\rho_{xx}(B)\ge\rho_{xx}(0)$. Equality in the second step requires $\mathrm{Re}\,z/\tau=1/(1+\omega_c^2\tau^2)$ to be the same for all contributing shells. For $B\ne0$ that means a single $\tau$. Within this parabolic, isotropic model, if the relaxation times are spread, a magnetic field can only raise the resistance.

Q: How does it rise at small field, and does it keep rising?

A: For $\omega_c\tau\ll1$ in all shells that matter, expand $z\simeq\tau+i\omega_c\tau^2-\omega_c^2\tau^3$. Then

$$\frac1{\langle z\rangle}\simeq\frac1{\langle\tau\rangle}\left[1-i\omega_c\frac{\langle\tau^2\rangle}{\langle\tau\rangle}+\omega_c^2\frac{\langle\tau^3\rangle}{\langle\tau\rangle}-\omega_c^2\frac{\langle\tau^2\rangle^2}{\langle\tau\rangle^2}\right],$$

where the last term is the square of the first-order term. The real part gives

$$\frac{\rho_{xx}(B)-\rho_{xx}(0)}{\rho_{xx}(0)}\simeq\omega_c^2\left[\frac{\langle\tau^3\rangle}{\langle\tau\rangle}-\frac{\langle\tau^2\rangle^2}{\langle\tau\rangle^2}\right].$$

The bracket is the variance of $\tau$ computed with weights proportional to $\tau$. It vanishes for a single $\tau$.

At high field, $z\simeq i/\omega_c+1/(\omega_c^2\tau)$. Then $\mathrm{Re}\langle z\rangle\simeq\langle1/\tau\rangle/\omega_c^2$ and $|\langle z\rangle|^2\simeq1/\omega_c^2$, so

$$\frac{\rho_{xx}(B)}{\rho_{xx}(0)}\to\langle\tau\rangle\langle1/\tau\rangle .$$

The classical rise saturates, provided $\langle1/\tau\rangle$ is finite.

Q: What are the electrons doing differently in that case?

A: There is one Hall field for all of them. Write it as $E_y=-\omega_c\tau_HE_x$, which defines a balance time $\tau_H$. The imaginary part of (5) is

$$u_y=-\frac em\,\frac{\omega_c\tau(\tau-\tau_H)}{1+\omega_c^2\tau^2}\,E_x .$$

Shells with $\tau>\tau_H$ drift to the side favoured by the magnetic force. Shells with $\tau<\tau_H$ are pushed the other way by the Hall field. The net transverse current is zero, but the separate ones are not, and they cost heat like the transverse current in the Corbino disk.

There is a second cost. Taking the scalar product of (1) with $\mathbf u$ and averaging gives the heat per unit area, $\mathbf E\cdot\mathbf j=nm\langle|\mathbf u|^2/\tau\rangle$. For a given $j_x$, the part from $u_x$ is least when $u_x\propto\tau$, as it is at $B=0$. The real part of (5) shows that the field changes this sharing:

$$u_x=-\frac em\,\frac{\tau(1+\omega_c^2\tau\tau_H)}{1+\omega_c^2\tau^2}\,E_x .$$

At small field the change in $u_x$ is of order $B^2$ and costs heat only in order $B^4$, so the transverse currents give the leading rise. At high field $u_y$ falls as $1/B$, while $u_x$ tends to the same value in every shell, and that unfavourable sharing gives the rise that remains.

With one $\tau$, every shell has $\tau=\tau_H$ and none of this occurs.

Q: Does the band have to be isotropic?

A: No. Take one parabolic band with elliptical energy contours, with masses $m_x,m_y$ along the bar axes and the same constant $\tau$. The trial form $\delta f=(-f_0')\mathbf p\cdot\mathbf u$ still works, with $p_i=m_iv_i$, and the left side of (1) becomes $m_iu_i/\tau$. The current is again $-ne\mathbf u$, because integration by parts gives $\sum v_ip_j(-f_0')=-\sum p_j\,\partial f_0/\partial p_i=n\delta_{ij}$, the sums running over states per unit area. The result is $\rho_{xx}=m_x/(ne^2\tau)$, again independent of $B$.

Q: How long is a "long" bar?

A: The metal contacts short out the Hall field near the ends, so those regions behave partly like a Corbino disk. Let the rectangle have length $L$ and width $W$. In the steady state $\nabla\times\mathbf E=0$ and $\nabla\cdot\mathbf j=0$. For a uniform tensor the Hall terms in $\nabla\cdot\mathbf j$ form a curl and vanish, leaving $\nabla\cdot\mathbf E=0$. These two conditions make $F=E_x-iE_y$ an analytic function of $x+iy$, so its phase $h$ satisfies Laplace's equation. On the contacts $E_y=0$ and $h=0$. On the free edges $E_y=-bE_x$ and $h=\theta$, with $\tan\theta=b$. At 10 T, $\theta=63.4°$.

By symmetry, $h$ has no normal slope on either midline of the rectangle. The Cauchy–Riemann equations then make $|F|$ constant along both midlines, with one value $F_0$ since they cross. Along the lengthwise midline the voltage is

$$V=F_0\int_0^L\cos h\,dx .$$

Across the other midline, use $\sigma_{xx}=\sigma_0\cos^2\theta$ and $\sigma_{xy}=-\sigma_{xx}\tan\theta$. The current density is $\sigma_{xx}F_0(\cos h+\tan\theta\sin h)=\sigma_0F_0\cos\theta\cos(\theta-h)$, so

$$I=\sigma_0F_0\cos\theta\int_{-W/2}^{W/2}\cos(\theta-h)\,dy .$$

Three cases follow:

- Long bar: $h\to\theta$ except near the ends, so $V/I\to\rho_0L/W$, with no magnetoresistance.
- Short, wide strip: $h\to0$ except near the edges, so $V/I\to\rho_0(L/W)/\cos^2\theta$, a rise by $1+b^2$.
- Square: a quarter turn exchanges contacts and edges, so it exchanges $h$ with $\theta-h$. The two integrals are equal, and $V/I=\rho_0/\cos\theta=\rho_0\sqrt{1+b^2}$.

For $b=2$ the square gives 2.236. A strip with $L/W=0.01$ gives 4.936, close to its limit of 5. These ratios compare $R(10\ \text{T})$ with $R(0)$ at fixed density and mobility.

Q: And my bar, 500 µm by 100 µm?

A: Measured through its current contacts, its resistance rises by a factor 1.258, all of it from the ends. With probes at one quarter and three quarters of the length, the factor is 1.00005. The disturbance dies away because $\theta-h$ vanishes on both free edges. Its slowest mode is $\cos(\pi y/W)\,e^{-\pi d/W}$ at distance $d$ from a contact, and your probes sit at $d=1.25\,W$, where the exponential is about 0.02. The error is much smaller than that because the probes are on one edge and placed symmetrically. Since $h$ is even about the middle of the bar, the Cauchy–Riemann equations make $\ln(|F|/F_0)$ odd along the edge, so the errors from the two ends cancel to first order. Probes placed unsymmetrically lose this cancellation: at one quarter and one half of the length the error is about 0.7 %. That first-order error changes sign with $B$, so averaging the readings for $+B$ and $-B$ removes it and leaves only the second-order part, which still grows for probes close to a contact. So use four terminals; five squares are not enough to hide the ends in a two-terminal measurement.

Q: If I measure a real GaN channel at room temperature, should I then expect a flat line?

A: I would not count on it, because the single $\tau$ is a weak assumption there. Optical phonons scatter electrons strongly at 300 K, and an electron must have enough energy to emit one. I estimated the effect with a phonon energy of 92 meV and a coupling that does not depend on the momentum transferred, so that electrons scattered into a shell bring no net momentum with them. The coupling was set to keep the mobility at 2000 cm²/Vs. The relative spread of $\tau$ is then about 0.38, and $\rho_{xx}$ rises by about 12 % at 10 T. The opposing transverse currents are each about 7 % of $j_x$. The coupling in real GaN is polar and favours small momentum transfers. At the same mobility, simple polar forms of the coupling lower the rise to a few per cent. Collisions between electrons are left out too. They conserve the total momentum but pull the shells towards a common drift. Their time scale is roughly $\hbar E_F/(k_BT)^2\approx0.1$ ps, with $E_F=120$ meV the Fermi energy at zero temperature. In a simple relaxation model with that time, at the same mobility, the 12 % falls to 2 or 3 %. The time is only an order of magnitude; with 0.3 ps the rise is about 6 %. So the 12 % shows what a spread of $\tau$ can do when the shells do not exchange momentum; it does not predict your sample.

A second conducting layer has a similar effect. If 5 % of the electrons had a mobility of 500 cm²/Vs, the rise from that alone would be about 2.3 %. Higher subbands of the channel itself can act in the same way if their mobility differs. At this density and 300 K they hold roughly 8 to 15 % of the electrons, depending on the barrier height, the charge in the buffer and whether exchange and correlation are included; the one-band model ignores them. Nonparabolicity makes $\omega_c$ vary with energy, but for a gap of 3.4 eV it gives only about 0.02 %.

Q: What about quantum oscillations and heating?

A: At 10 T the Landau spacing is 5.8 meV and the thermal energy 25.9 meV. The standard Shubnikov–de Haas amplitude, with $\tau$ also used as the level lifetime, is then far below anything measurable. That does not make Landau quantization negligible. With the same lifetime, the main harmonic of the density of states, as a function of energy, has a relative amplitude of about $2e^{-\pi/b}$, or 0.4 at $b=2$. Thermal smearing averages the oscillation itself to zero, but not its square, whose mean is about $2e^{-2\pi/b}=0.09$. If elastic scattering from short-range disorder dominated, the oscillating density of states could raise the resistance at 10 T by about 7 % for Lorentzian levels, or about 11 % in the self-consistent Born approximation, where the levels are already separated at $b=2$ and higher harmonics add to the mean square. Optical phonons can also cause magnetophonon oscillations, whose size I have not calculated. The classical model leaves both out. Corrections from quantum interference and from interactions between electrons have a natural scale $e^2/(\pi h)$, here 0.4 % of $\sigma_0$; I have not calculated their field dependence. The current feeds each electron about 0.02 µeV per picosecond, so heating is negligible if energy is lost within picoseconds.

Slow drift of the sample temperature matters more than this heating. In the same phonon model the resistance changes by about 1.1 % per kelvin, so a drift of 1 K between two field settings would look like a magnetoresistance of that size. Hold the temperature steady before you assign a small rise to the electrons.

## Computed results

```
sheet density: 1.00e+13 cm^-2
mobility: 2000 cm2/Vs
band mass: 0.20 m0
temperature: 300 K
relaxation time: 0.227 ps
zero-field sheet conductivity: 3.204 mS
zero-field sheet resistance: 312.1 ohm/sq
B  0.0 T: muB 0.00, sigma_xx 3.204 mS, rho_xx 312.1 ohm/sq
B  2.5 T: muB 0.50, sigma_xx 2.563 mS, rho_xx 312.1 ohm/sq
B  5.0 T: muB 1.00, sigma_xx 1.602 mS, rho_xx 312.1 ohm/sq
B 10.0 T: muB 2.00, sigma_xx 0.641 mS, rho_xx 312.1 ohm/sq
sigma_xy at 10 T: -1.282 mS
rho_yx at 10 T: -624.2 ohm
1/sigma_xx at 10 T: 1560.4 ohm/sq
Ey/Ex at 10 T: -2.000
Hall angle at 10 T: 63.4 deg
direct part of jx/(sigma0 Ex): 0.200
Hall-field part of jx/(sigma0 Ex): 0.800
bar width, length: 100, 500 um
probe spacing: 250 um
current: 100 uA
field along bar: 3.12 V/cm
probe voltage: 78.0 mV
Hall voltage size at 10 T: 62.4 mV
resistance ratio R(10 T)/R(0), geometry only:
  four-terminal, this bar: 1.00005
  two-terminal, this bar: 1.258
  two-terminal, square: 2.236
  two-terminal, length/width 0.01: 4.936
neglected effects at 10 T:
  phonon energy assumed: 92 meV
  phonon tau relative spread: 0.375
  phonon tau(E) magnetoresistance: 12.19 %
  circulating transverse current: 7.1 % of jx
  gap assumed: 3.4 eV
  nonparabolic magnetoresistance: 0.019 %
  second channel: 5 % of electrons at 500 cm2/Vs
  second-channel magnetoresistance: 2.27 %
  Landau spacing: 5.79 meV
  thermal energy: 25.85 meV
  Fermi energy at 0 K: 119.7 meV
  Shubnikov-de Haas amplitude: 7.6e-37 of rho_xx
  quantum correction scale: 0.38 % of sigma0
  resistance drift, phonon model: 1.11 % per K
  energy gain per electron in 1 ps: 0.019 ueV
```
